# The Thomas-Fermi ion with half its electrons removed: a program that tests the result

```python
"""
Thomas-Fermi ion with half of its electrons removed.
Result under test: phi'' = phi**1.5/sqrt(x), phi(0)=1, phi(x0)=0,
-x0*phi'(x0)=q=1/2 has one finite x0, independent of Z, and the
electrostatic potential outside r0=b*x0 is that of the charge Z/2.
Symbols: Z nuclear charge, N electrons, q=1-N/Z, x=r/b reduced radius,
b=0.5*(3*pi/4)**(2/3)*Z**(-1/3) bohr, mu highest electron energy,
V electrostatic potential, chi=r*V/Z full screening function.
Hartree atomic units are used inside; output is in nm, eV and V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.optimize import brentq
from pyscf import gto, scf
from pyscf.data import elements

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9   # nm


def length_unit(Z):
    return 0.5 * (3 * np.pi / 4) ** (2 / 3) * Z ** (-1 / 3)


def inward(x0, q):
    """Integrate from the edge to the nucleus in t = sqrt(x)."""
    def rhs(t, y):
        return [2 * t * y[1], 2 * max(y[0], 0.0) ** 1.5]
    return solve_ivp(rhs, (np.sqrt(x0), 0.0), [0.0, -q / x0],
                     method="DOP853", rtol=1e-11, atol=1e-13,
                     dense_output=True)


def bounds(q):
    low = 16 * (1 - q) / np.pi
    return low ** (2 / 3), (low / q ** 1.5) ** (2 / 3)


def edge(q):
    low, high = bounds(q)
    return brentq(lambda x: inward(x, q).y[0, -1] - 1,
                  0.98 * low, 1.02 * high, xtol=1e-12)


def self_consistent_ion(Z, N):
    """Iterate density and Coulomb potential; no reduced equation used."""
    t = np.linspace(0, np.sqrt(6 * Z ** (-1 / 3)), 8001)
    r = t ** 2
    pref = 8 / (3 * np.pi)

    def kinetic_term(mu, U):          # r*(mu+V), cut off at zero
        return np.maximum(Z - U + mu * r, 0.0)

    def excess(mu, U):
        f = pref * t ** 2 * (2 * kinetic_term(mu, U)) ** 1.5
        return np.trapezoid(f, t) - N if hasattr(np, "trapezoid") \
            else np.trapz(f, t) - N

    U = np.zeros_like(r)              # r times the electron repulsion
    for _ in range(100):
        mu = brentq(excess, -float(Z) ** 2, 0.0, args=(U,), xtol=1e-12)
        g = pref * (2 * kinetic_term(mu, U)) ** 1.5
        inner = cumulative_trapezoid(g * t ** 2, t, initial=0)
        outer = cumulative_trapezoid(g, t, initial=0)
        new = inner + r * (outer[-1] - outer)
        change = np.max(np.abs(new - U))
        U = U + 0.6 * (new - U)
        if change < 1e-10 * Z:
            break
    assert change < 1e-8 * Z
    F = Z - U + mu * r
    k = np.where(F < 0)[0][0]
    r_edge = r[k - 1] + (r[k] - r[k - 1]) * F[k - 1] / (F[k - 1] - F[k])
    return r_edge, mu


# --- counting of plane-wave states behind n = kF^3/(3 pi^2)
m = np.arange(-40, 41)
sq = m[:, None, None] ** 2 + m[None, :, None] ** 2 + m[None, None, :] ** 2
counted = 2 * np.count_nonzero(sq <= 40 ** 2)
kF_box = 2 * np.pi * 40               # box of unit side
# finite box: surface fluctuation of the count is below one percent
assert abs(counted / (kF_box ** 3 / (3 * np.pi ** 2)) - 1) < 0.01

# --- the integral used in the bounds
beta = quad(lambda u: np.sqrt(u) * (1 - u) ** 1.5, 0, 1)[0]
assert abs(beta - np.pi / 16) < 1e-8

# --- finite radius for several degrees of stripping
q_values = [0.3, 0.5, 0.7, 0.9]
edges = {q: edge(q) for q in q_values}
for q in q_values:
    assert bounds(q)[0] < edges[q] < bounds(q)[1]
q = 0.5
x0 = edges[q]
scan = [inward(x, q).y[0, -1] for x in np.linspace(*bounds(q), 12)]
assert np.all(np.diff(scan) > 0)      # one root only
solution = inward(x0, q)
slope0 = solution.y[1, -1]


def phi(x):
    return np.maximum(solution.sol(np.sqrt(x))[0], 0.0)


# --- independent self-consistent densities for two nuclear charges
scf_x0 = {}
for Zt in (22, 60):
    r_edge, mu_scf = self_consistent_ion(Zt, Zt / 2)
    scf_x0[Zt] = r_edge / length_unit(Zt)
    # grid error of the density iteration sets the tolerance
    assert abs(scf_x0[Zt] / x0 - 1) < 1e-4
    assert abs(mu_scf * r_edge / (-Zt / 2) - 1) < 1e-4

# --- worked ion: Ti with 11 electrons
Z, N = 22, 11
b = length_unit(Z)
r0 = b * x0
mu = -q * Z / r0


def density(r):
    return (2 * Z * phi(r / b) / r) ** 1.5 / (3 * np.pi ** 2)


node, weight = np.polynomial.legendre.leggauss(200)
t = 0.5 * np.sqrt(r0) * (node + 1)
rad = t ** 2
shell = density(rad) * rad ** 2 * 2 * t * 0.5 * np.sqrt(r0) * weight
electrons = 4 * np.pi * shell.sum()
assert abs(electrons - N) < 1e-5
exterior = {}
for factor in (1.1, 1.5, 3.0):        # full angular Coulomb integral
    R = factor * r0
    dist = np.sqrt(R ** 2 + rad[:, None] ** 2
                   - 2 * R * rad[:, None] * node[None, :])
    repulsion = 2 * np.pi * np.sum(shell[:, None] * weight / dist)
    exterior[factor] = R * (Z / R - repulsion)
    assert abs(exterior[factor] - Z / 2) < 1e-5


def chi(r):
    x = r / b
    return phi(x) + q * x / x0 if r < r0 else q


for R in (0.1 * r0, 0.4 * r0, 0.8 * r0):
    def inside(s):
        return 4 * np.pi * density(s * s) * s ** 4 * 2 * s / R

    def outside(s):
        return 4 * np.pi * density(s * s) * s ** 2 * 2 * s
    rep = quad(inside, 1e-9, np.sqrt(R))[0] \
        + quad(outside, np.sqrt(R), np.sqrt(r0))[0]
    assert abs((Z / R - rep) / (Z * chi(R) / R) - 1) < 1e-5

# --- Hartree-Fock ion: size of shell structure, exchange and tail
basis = {"Ti": [[0, [0.4 * 2.1 ** k, 1.0]] for k in range(20)]
         + [[1, [0.4 * 2.1 ** k, 1.0]] for k in range(14)]}
core_mol = gto.M(atom="Ti 0 0 0", charge=12, spin=0, basis=basis, verbose=0)
core = scf.RHF(core_mol)
core.init_guess = "1e"
core.kernel()
mol = gto.M(atom="Ti 0 0 0", charge=11, spin=1, basis=basis, verbose=0)
hf = scf.UHF(mol)
hf.conv_tol = 1e-10
C = core.mo_coeff
hf.kernel(np.array([C[:, :6] @ C[:, :6].T, C[:, :5] @ C[:, :5].T]))
assert core.converged and hf.converged
dm = hf.make_rdm1()
dm = dm[0] + dm[1]
kinetic = np.sum(dm * mol.intor("int1e_kin"))
assert abs(hf.e_tot / kinetic + 1) < 1e-4     # virial theorem


def hf_density(points):
    ao = mol.eval_gto("GTOval", points)
    return np.sum((ao @ dm) * ao, axis=1)


dirs = np.array([[0, 0, 1], [1, 0, 0], [1, 1, 1] / np.sqrt(3)])
trial = hf_density(0.5 * dirs)
assert np.ptp(trial) < 1e-5 * trial.mean()    # spherical ion
th = np.linspace(0, np.sqrt(8.0), 6001)
rh = th ** 2
nh = hf_density(np.outer(rh, [0.0, 0.0, 1.0]))
Qh = cumulative_trapezoid(8 * np.pi * nh * th ** 5, th, initial=0)
Th = cumulative_trapezoid(8 * np.pi * nh * th ** 3, th, initial=0)
assert abs(Qh[-1] - N) < 1e-4
charge_hf = Z - Qh - rh * (Th[-1] - Th)       # r*V
tail = N - np.interp(r0, rh, Qh)
eps3s = hf.mo_energy[0][5]
assert 0 < tail < 1
assert abs(np.interp(2 * r0, rh, charge_hf) / (Z / 2) - 1) < 0.01

# --- regime of the beam and other neglected effects
mass_u = elements.MASSES[22]
mass_ratio = mass_u * const.atomic_mass / const.m_e
speed = np.sqrt(2 * abs(mu))                  # atomic units
beam_MeV = abs(mu) * mass_ratio * HARTREE * 1e-6
plasmon_eV = 20.0
screen_nm = speed / (plasmon_eV / HARTREE) * BOHR

print("Reduced problem, q = 1/2 (dimensionless)")
print(f"bounds on x0: {bounds(q)[0]:.4f} to {bounds(q)[1]:.4f}")
print(f"x0 from inward integration: {x0:.6f}")
for Zt in scf_x0:
    print(f"x0 from self-consistent density, Z={Zt}: {scf_x0[Zt]:.5f}")
print(f"slope phi'(0): {slope0:.6f}")
print(f"slope phi'(x0): {-q / x0:.6f}")
for qq in q_values:
    print(f"x0 for q={qq:.1f}: {edges[qq]:.4f}")
for f in (0.1, 0.25, 0.5, 0.75):
    print(f"x={f * x0:.4f}: phi={phi(f * x0):.5f}, "
          f"chi={chi(f * r0):.5f}")
print(f"Ti ion: Z={Z}, N={N}, charge={Z - N} e")
print(f"length unit b: {b * BOHR:.6f} nm")
print(f"edge radius r0: {r0 * BOHR:.5f} nm = {r0:.4f} bohr")
print(f"highest electron energy mu: {mu * HARTREE:.2f} eV")
print(f"electrons from integrated density: {electrons:.6f}")
for f in exterior:
    print(f"r*V at {f:.1f} r0 by quadrature: {exterior[f]:.6f} e")
for r_nm in (0.005, 0.01, 0.02, 0.04, r0 * BOHR, 0.1):
    r = r_nm / BOHR
    print(f"r={r_nm:.5f} nm: chi={chi(r):.4f}, "
          f"V={Z * chi(r) / r * HARTREE:.1f} V")
print("Neglected effects, same Ti ion")
print(f"Hartree-Fock electrons beyond r0: {tail:.3f}")
for f in (0.5, 1.0, 1.5, 2.0):
    print(f"r*V at {f:.1f} r0: TF {Z * chi(f * r0):.3f} e, "
          f"HF {np.interp(f * r0, rh, charge_hf):.3f} e")
print(f"Hartree-Fock 3s energy: {eps3s * HARTREE:.1f} eV")
print(f"relativistic expansion parameter (alpha Z)^2: {(const.alpha * Z) ** 2:.4f}")
print(f"Ti mass: {mass_u:.3f} u")
print(f"matching speed: {speed:.2f} atomic units")
print(f"rough beam energy for half stripping: {beam_MeV:.0f} MeV")
print(f"round plasmon energy of a solid: {plasmon_eV:.0f} eV")
print(f"rough screening length ahead of and beside ion, v/omega_p: {screen_nm:.2f} nm")
print("PASS")
```

It prints:

```
Reduced problem, q = 1/2 (dimensionless)
bounds on x0: 1.8648 to 3.7296
x0 from inward integration: 2.951825
x0 from self-consistent density, Z=22: 2.95183
x0 from self-consistent density, Z=60: 2.95183
slope phi'(0): -1.607410
slope phi'(x0): -0.169387
x0 for q=0.3: 5.0487
x0 for q=0.5: 2.9518
x0 for q=0.7: 1.6893
x0 for q=0.9: 0.6858
x=0.2952: phi=0.71779, chi=0.76779
x=0.7380: phi=0.48914, chi=0.61414
x=1.4759: phi=0.27232, chi=0.52232
x=2.2139: phi=0.12674, chi=0.50174
Ti ion: Z=22, N=11, charge=11 e
length unit b: 0.016720 nm
edge radius r0: 0.04935 nm = 0.9327 bohr
highest electron energy mu: -320.93 eV
electrons from integrated density: 11.000000
r*V at 1.1 r0 by quadrature: 11.000000 e
r*V at 1.5 r0 by quadrature: 11.000000 e
r*V at 3.0 r0 by quadrature: 11.000000 e
r=0.00500 nm: chi=0.7658, V=4851.9 V
r=0.01000 nm: chi=0.6498, V=2058.4 V
r=0.02000 nm: chi=0.5438, V=861.4 V
r=0.04000 nm: chi=0.5006, V=396.5 V
r=0.04935 nm: chi=0.5000, V=320.9 V
r=0.10000 nm: chi=0.5000, V=158.4 V
Neglected effects, same Ti ion
Hartree-Fock electrons beyond r0: 0.383
r*V at 0.5 r0: TF 11.491 e, HF 11.551 e
r*V at 1.0 r0: TF 11.000 e, HF 11.067 e
r*V at 1.5 r0: TF 11.000 e, HF 11.005 e
r*V at 2.0 r0: TF 11.000 e, HF 11.000 e
Hartree-Fock 3s energy: -289.5 eV
relativistic expansion parameter (alpha Z)^2: 0.0258
Ti mass: 47.867 u
matching speed: 4.86 atomic units
rough beam energy for half stripping: 28 MeV
round plasmon energy of a solid: 20 eV
rough screening length ahead of and beside ion, v/omega_p: 0.35 nm
PASS
```
